# Volume bound charge of a polar skyrmion tube at arbitrary helicity: test program

```python
# Result under test: an axisymmetric polar skyrmion tube with
#   P = P0 (sin t cos g, sin t sin g, cos t) in cylindrical components
# has volume bound charge  -P0 cos g [t' cos t + sin t / rho].
# t(rho): polar angle, pi on the axis and 0 far away; g: helicity
# (0 or 180 deg Neel, +-90 deg Bloch); rho: distance from the axis.
# Internal units: nm, elementary charge e, volt; energies in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

R0, w = 4.0, 1.0                  # tube radius and wall length, nm
P0_uC = 50.0                      # polarization, uC/cm2
eps_b = 7.0                       # background relative permittivity
thickness, temperature = 6.0, 300.0
gap, breakdown = 3.5, 5.0         # rough inputs: eV, MV/cm
taper, twist, soft = 0.1, np.radians(5.0), 0.3
P0 = P0_uC * 1e-2 * 1e-18 / const.e
eps = eps_b * const.epsilon_0 * 1e-9 / const.e
deg = np.pi / 180


def theta(rho, radius=R0):
    return 2 * np.arctan2(np.sinh(radius / w), np.sinh(rho / w))


def polarization(x, y, z, g, slope=0.0, turn=0.0, zturn=0.0,
                 dip=0.0, winding=1):
    """Cartesian vector field, with optional departures from the ideal tube."""
    rho, phi = np.hypot(x, y), np.arctan2(y, x)
    t = theta(rho, R0 + slope * z)
    angle = winding * phi + g + turn * (rho - R0) + zturn * z
    size = P0 * (1 - dip * np.sin(t)**2)
    return (size * np.sin(t) * np.cos(angle),
            size * np.sin(t) * np.sin(angle), size * np.cos(t))


def charge_fd(x, y, z, g, **kw):
    """Minus the divergence, by fourth-order Cartesian differences."""
    h, total = 1e-3, 0.0
    for axis in range(3):
        def component(step):
            p = [x, y, z]
            p[axis] = p[axis] + step
            return polarization(*p, g, **kw)[axis]
        total = total + (8 * (component(h) - component(-h))
                         - component(2 * h) + component(-2 * h)) / (12 * h)
    return -total


def slope_theta(rho):
    return -np.sin(theta(rho)) / np.tanh(rho / w) / w


def radial_factor(rho, dip=0.0):
    t = theta(rho)
    s = np.sin(t)
    return (np.cos(t) * slope_theta(rho) * (1 - 3 * dip * s**2)
            + (s - dip * s**3) / rho)


def charge(rho, g, dip=0.0):
    return -P0 * np.cos(g) * radial_factor(rho, dip)


# Charge formula against the Cartesian divergence
rng = np.random.default_rng(4)
rho = rng.uniform(0.3, 9.0, 200)
phi = rng.uniform(-np.pi, np.pi, 200)
x, y = rho * np.cos(phi), rho * np.sin(phi)
tol = 1e-8
for g in np.array([0, 25, 60, 90, 140, 180, 270]) * deg:
    assert np.allclose(charge_fd(x, y, 0.7, g), charge(rho, g), atol=tol)
    assert np.allclose(charge_fd(x, y, 0.7, g, dip=soft),
                       charge(rho, g, soft), atol=tol)
bloch_residual = np.max(np.abs(charge_fd(x, y, 0.0, 90 * deg)))
assert bloch_residual < tol

# Which helicity gives the largest and smallest magnitude
scan = np.arange(0, 360, 5)
for r in (1.0, 3.0, 5.5):
    size = np.abs(charge_fd(r * 0.6, r * 0.8, 0.0, scan * deg))
    assert scan[np.argmax(size)] in (0, 180)
    assert scan[np.argmin(size)] in (90, 270)

# Charge on the axis
axis_charge = -4 * P0 / (w * np.sinh(R0 / w))
assert abs(charge_fd(0.0, 0.0, 0.0, 0.0) - axis_charge) < tol

# Limits: radial twist, taper, axial turn, opposite winding
t = theta(rho)
g = 70 * deg
local = g + twist * (rho - R0)
theta_z = taper * np.sin(t) / np.tanh(R0 / w) / w
expected = (charge(rho, local) + P0 * np.sin(t) * np.sin(local) * twist
            + P0 * np.sin(t) * theta_z)
assert np.allclose(charge_fd(x, y, 0.0, g, slope=taper, turn=twist),
                   expected, atol=tol)
assert np.allclose(charge_fd(x, y, 0.8, g, zturn=0.4),
                   charge(rho, g + 0.32), atol=tol)
anti = -P0 * np.cos(2 * phi - g) * (np.cos(t) * slope_theta(rho)
                                    - np.sin(t) / rho)
assert np.allclose(charge_fd(x, y, 0.0, g, winding=-1), anti, atol=tol)

# Extrema, neutral radius and enclosed charge for Neel rotation
inner = minimize_scalar(lambda r: charge(r, 0.0), bounds=(0.5, R0),
                        method="bounded", options={"xatol": 1e-9}).x
outer = minimize_scalar(lambda r: -charge(r, 0.0), bounds=(R0, 9.0),
                        method="bounded", options={"xatol": 1e-9}).x
peak_in, peak_out = charge(inner, 0.0), charge(outer, 0.0)
line = np.linspace(0.01, 12, 6000)
assert np.max(np.abs(charge(line, 0.0))) <= abs(peak_in) + 1e-9
neutral = brentq(radial_factor, R0, 7.0)
core = -2 * np.pi * neutral * P0 * np.sin(theta(neutral))


def ring_fd(r):
    return 2 * np.pi * r * charge_fd(r, 0.0, 0.0, 0.0)


core_num = quad(ring_fd, 0, neutral, epsabs=1e-8)[0]
ring_num = quad(ring_fd, neutral, 25, epsabs=1e-8, limit=200)[0]
assert abs(core_num - core) < 1e-6
assert abs(core_num + ring_num) < 1e-5

# Field from Gauss's law against a direct sum over line charges
cell = 0.05
c = (np.arange(-280, 280) + 0.5) * cell
X, Y = np.meshgrid(c, c, indexing="ij")
g = 40 * deg
q = charge_fd(X, Y, 0.0, g) * cell**2
px, py = 3.0, 1.5                 # a cell corner, so no singular term
d2 = (px - X)**2 + (py - Y)**2
field = np.array([np.sum(q * (px - X) / d2),
                  np.sum(q * (py - Y) / d2)]) / (2 * np.pi * eps)
r = np.hypot(px, py)
gauss = -P0 * np.cos(g) * np.sin(theta(r)) / eps
assert np.allclose(field, gauss * np.array([px, py]) / r,
                   atol=3e-3 * abs(gauss))

# Energy and potential drop against logarithmic potentials of shells
energy = np.pi * P0**2 / eps * quad(
    lambda s: s * np.sin(theta(s))**2, 0, 25, limit=200)[0]
drop = P0 / eps * quad(lambda s: np.sin(theta(s)), 0, 25, limit=200)[0]
dr = 0.004
shell = (np.arange(6000) + 0.5) * dr
for g in (0.0, 50 * deg):
    lam = charge_fd(shell, 0.0, 0.0, g) * 2 * np.pi * shell * dr
    outside = np.sum(lam * np.log(shell)) - np.cumsum(lam * np.log(shell))
    V = -(np.log(shell) * np.cumsum(lam) + outside) / (2 * np.pi * eps)
    assert abs(0.5 * np.sum(lam * V) / (energy * np.cos(g)**2) - 1) < 1e-3
    assert abs(V[0] / (-drop * np.cos(g)) - 1) < 1e-3

# Thermal helicity angle against the full Boltzmann average
kT = const.k * temperature / const.e
rms = np.sqrt(kT / (2 * energy * thickness))


def weight(a):
    return np.exp(-energy * thickness * np.sin(a)**2 / kT)


mean = (quad(lambda a: a * a * weight(a), -10 * rms, 10 * rms)[0]
        / quad(weight, -10 * rms, 10 * rms)[0])
assert abs(np.sqrt(mean) / rms - 1) < 1e-3

# End faces: mid-height field on the axis, quadrature against point sum
half = thickness / 2
reduction = quad(lambda s: (1 - np.cos(theta(s))) * half * s
                 / (s * s + half**2)**1.5, 0, 25, limit=200)[0]
end_axis = -P0 / eps * (1 - reduction)
excess = P0 * (np.cos(theta(np.hypot(X, Y))) - 1) * cell**2
point_sum = -P0 / eps - 2 * np.sum(
    excess * half / (X**2 + Y**2 + half**2)**1.5) / (4 * np.pi * eps)
assert abs(point_sum - end_axis) < 1e-3 * P0 / eps

# Sizes of departures from the ideal tube
taper_peak = np.max(np.abs(charge_fd(line, 0.0, 0.0, 90 * deg, slope=taper)))
twist_peak = np.max(np.abs(charge_fd(line, 0.0, 0.0, 90 * deg, turn=twist)))
soft_peak = np.max(np.abs(charge_fd(line, 0.0, 0.0, 0.0, dip=soft)))
field_peak = P0 / eps             # V/nm, reached where sin t = 1
to_C_cm3 = const.e * 1e21


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Tube radius R", R0, "nm")
show("Wall length w", w, "nm")
show("Polarization P0", P0_uC, "uC/cm2")
show("P0 converted", P0, "e/nm2")
show("Background permittivity", eps_b, "(relative)")
show("Polar angle at 3 nm", theta(3.0) / deg, "deg")
show("sin(theta) at 3 nm", np.sin(theta(3.0)), "")
show("cos(theta) at 3 nm", np.cos(theta(3.0)), "")
show("theta' at 3 nm", slope_theta(3.0), "rad/nm")
show("theta' cos(theta) at 3 nm",
     slope_theta(3.0) * np.cos(theta(3.0)), "1/nm")
show("sin(theta)/rho at 3 nm", np.sin(theta(3.0)) / 3, "1/nm")
show("g at 3 nm", radial_factor(3.0), "1/nm")
show("Neel charge at 3 nm", charge(3.0, 0.0), "e/nm3")
show("Neel charge on axis", axis_charge, "e/nm3")
show("Radius of inner extremum", inner, "nm")
show("Neel inner extremum", peak_in, "e/nm3")
show("Neel inner extremum", peak_in * to_C_cm3, "C/cm3")
show("Radius of outer extremum", outer, "nm")
show("Neel outer extremum", peak_out, "e/nm3")
show("Radius of zero charge", neutral, "nm")
show("Neel core charge per length", core, "e/nm")
show("Neel core plus ring, numerical", core_num + ring_num, "e/nm", 2)
for a in (0, 30, 60, 90, 120, 150, 180):
    value = round(float(charge_fd(inner, 0.0, 0.0, a * deg)), 4) + 0.0
    print(f"Charge at inner extremum radius, helicity {a} deg: "
          f"{value:.4f} e/nm3")
show("Largest Bloch charge, numerical residual", bloch_residual, "e/nm3", 2)
show("Neel peak field magnitude, long tube", 10 * field_peak, "MV/cm")
show("Rough breakdown field (input)", breakdown, "MV/cm")
show("Field / breakdown", 10 * field_peak / breakdown, "")
show("Neel potential drop magnitude, long tube", drop, "V")
show("Rough band gap (input)", gap, "eV")
show("Zener tunnelling length gap/(e field)", gap / field_peak, "nm")
show("Largest tilt from Bloch with drop below gap, long tube",
     np.arcsin(gap / drop) / deg, "deg")
show("Carriers to screen inner extremum", abs(peak_in) * 1e21, "1/cm3")
show("Neel field energy per length, long tube", energy, "eV/nm")
show("Tube length", thickness, "nm")
show("Temperature", temperature, "K")
show("Thermal rms tilt from Bloch, using long-tube energy", rms / deg, "deg")
show("Charge at rms tilt, inner extremum", abs(peak_in) * np.sin(rms), "e/nm3")
show("Taper dR/dz (input)", taper, "")
show("Bloch peak charge with taper", taper_peak, "e/nm3")
show("Radial helicity twist (input)", twist / deg, "deg/nm")
show("Bloch peak charge with twist", twist_peak, "e/nm3")
show("Polarization loss at wall centre (input)", 100 * soft, "%")
show("Neel peak magnitude with that loss", soft_peak, "e/nm3")
show("End-face field on axis, mid-height", 10 * end_axis, "MV/cm")
show("End-face field far from tube", -10 * P0 / eps, "MV/cm")
print("PASS")
```

It prints:

```
Tube radius R: 4 nm
Wall length w: 1 nm
Polarization P0: 50 uC/cm2
P0 converted: 3.121 e/nm2
Background permittivity: 7 (relative)
Polar angle at 3 nm: 139.7 deg
sin(theta) at 3 nm: 0.647 
cos(theta) at 3 nm: -0.7625 
theta' at 3 nm: -0.6502 rad/nm
theta' cos(theta) at 3 nm: 0.4958 1/nm
sin(theta)/rho at 3 nm: 0.2157 1/nm
g at 3 nm: 0.7114 1/nm
Neel charge at 3 nm: -2.22 e/nm3
Neel charge on axis: -0.4574 e/nm3
Radius of inner extremum: 3.194 nm
Neel inner extremum: -2.284 e/nm3
Neel inner extremum: -365.9 C/cm3
Radius of outer extremum: 5.026 nm
Neel outer extremum: 1.137 e/nm3
Radius of zero charge: 4.24 nm
Neel core charge per length: -80.8 e/nm
Neel core plus ring, numerical: -7.4e-07 e/nm
Charge at inner extremum radius, helicity 0 deg: -2.2836 e/nm3
Charge at inner extremum radius, helicity 30 deg: -1.9777 e/nm3
Charge at inner extremum radius, helicity 60 deg: -1.1418 e/nm3
Charge at inner extremum radius, helicity 90 deg: 0.0000 e/nm3
Charge at inner extremum radius, helicity 120 deg: 1.1418 e/nm3
Charge at inner extremum radius, helicity 150 deg: 1.9777 e/nm3
Charge at inner extremum radius, helicity 180 deg: 2.2836 e/nm3
Largest Bloch charge, numerical residual: 2.4e-12 e/nm3
Neel peak field magnitude, long tube: 80.67 MV/cm
Rough breakdown field (input): 5 MV/cm
Field / breakdown: 16.13 
Neel potential drop magnitude, long tube: 24.77 V
Rough band gap (input): 3.5 eV
Zener tunnelling length gap/(e field): 0.4339 nm
Largest tilt from Bloch with drop below gap, long tube: 8.123 deg
Carriers to screen inner extremum: 2.284e+21 1/cm3
Neel field energy per length, long tube: 631.7 eV/nm
Tube length: 6 nm
Temperature: 300 K
Thermal rms tilt from Bloch, using long-tube energy: 0.1058 deg
Charge at rms tilt, inner extremum: 0.004217 e/nm3
Taper dR/dz (input): 0.1 
Bloch peak charge with taper: 0.3123 e/nm3
Radial helicity twist (input): 5 deg/nm
Bloch peak charge with twist: 0.275 e/nm3
Polarization loss at wall centre (input): 30 %
Neel peak magnitude with that loss: 1.609 e/nm3
End-face field on axis, mid-height: -17.43 MV/cm
End-face field far from tube: -80.67 MV/cm
PASS
```
